# Field and temperature scaling of XMCD and XMLD for a J multiplet

**Premises.** An isolated ground multiplet $J$ absorbs X-rays by electric dipole transitions into a final multiplet $J'$. The intensity of a line is summed over its final sublevels. There is no crystal field. The magnetic moment is $-g\mu_B\mathbf J$ with $g>0$, and the $z$ axis points opposite to the field $B$, so the level $M$ has energy $-g\mu_B BM$ and population

$$p_M=\frac{e^{xM}}{\sum_{M'}e^{xM'}},\qquad x=\frac{g\mu_B B}{k_BT}.$$

Let $I_q$ be the intensity of the dipole component that changes $M$ by $q$. Define

$$\text{XMCD}=I_{+1}-I_{-1},\qquad \text{XMLD}=I_0-\tfrac12(I_{+1}+I_{-1}),\qquad Q=3M^2-J(J+1).$$

XMLD is the intensity for linear polarisation along $z$ minus that for polarisation perpendicular to it.

## Step 1: choose the smallest model

**Predict:** which is the smallest $J$ for which $Q$ is not zero in every level?

For $J=0$, $Q=0$. For $J=1/2$, both levels have $M^2=1/4$, so $Q=3/4-3/4=0$. For $J=1$, $Q=1,-2,1$. Take $J=1$ and the smallest final multiplet, $J'=0$: four states in all.

## Step 2: solve it

The final state has $M'=0$, so component $q$ empties the level $M=-q$. The three transitions are equally strong. In units of that common strength, $I_q=p_{-q}$.

**Predict:** what are the two dichroisms in terms of $p_M$?

$$\text{XMCD}=p_{-1}-p_{+1}=-\langle M\rangle,$$

$$\text{XMLD}=p_0-\tfrac12(p_{+1}+p_{-1})=-\tfrac12\langle Q\rangle.$$

The sum over three levels gives

$$\langle M\rangle=\frac{2\sinh x}{1+2\cosh x},\qquad \langle Q\rangle=\frac{2(\cosh x-1)}{1+2\cosh x}.$$

**Predict:** halve $T$ at small $x$. By what factor does each signal grow?

Since $\langle M\rangle\to 2x/3$ and $\langle Q\rangle\to x^2/3$, XMCD doubles and XMLD quadruples. For $x\to\infty$ both averages tend to 1.

## Step 3: extend to any J

By the Wigner–Eckart theorem, level $M$ contributes $I_q(M)=S\,\langle JM;1q|J',M+q\rangle^2$, where $S$ depends on the line but not on $M$ or $q$. Insert the squared Clebsch–Gordan coefficients:

| $J'$ | $I_{\pm1}(M)/S$ | $I_0(M)/S$ |
|---|---|---|
| $J-1$ | $\frac{(J\mp M)(J\mp M-1)}{2J(2J+1)}$ | $\frac{J^2-M^2}{J(2J+1)}$ |
| $J$ | $\frac{(J\mp M)(J\pm M+1)}{2J(J+1)}$ | $\frac{M^2}{J(J+1)}$ |
| $J+1$ | $\frac{(J\pm M+1)(J\pm M+2)}{2(J+1)(2J+1)}$ | $\frac{(J+1)^2-M^2}{(J+1)(2J+1)}$ |

Subtract, then average over $p_M$. Each line obeys $\text{XMCD}=S\,a\langle M\rangle$ and $\text{XMLD}=S\,b\langle Q\rangle$, with

| $J'$ | $a$ | $b$ |
|---|---|---|
| $J-1$ | $-\frac{2J-1}{J(2J+1)}$ | $-\frac{1}{2J(2J+1)}$ |
| $J$ | $-\frac{1}{J(J+1)}$ | $\frac{1}{2J(J+1)}$ |
| $J+1$ | $\frac{2J+3}{(J+1)(2J+1)}$ | $-\frac{1}{2(J+1)(2J+1)}$ |

For $J=1$, $J'=0$ and $S=3$ the first row returns Step 2.

**Predict:** why does $\langle Q\rangle$ have no term linear in $x$?

Write $\langle\cdots\rangle_0$ for the average with equal weights. Odd powers of $M$ average to zero, and

$$\langle M^2\rangle_0=\frac{J(J+1)}3,\qquad \langle M^4\rangle_0=\frac{J(J+1)(3J^2+3J-1)}{15}.$$

Hence $\langle Q\rangle_0=0$ and $\langle MQ\rangle_0=0$. The leading terms are $x\langle M^2\rangle_0$ and $\tfrac12x^2\langle M^2Q\rangle_0$:

$$\boxed{\langle M\rangle\simeq\frac{J(J+1)}3x,\qquad \langle Q\rangle\simeq\frac{J(J+1)(2J-1)(2J+3)}{30}x^2}$$

At fixed $g$, XMCD scales as $B/T$ and XMLD as $(B/T)^2$. At saturation $M=J$, so $\langle M\rangle=J$ and $\langle Q\rangle=J(2J-1)$. The factor $2J-1$ removes XMLD for $J=1/2$.

## Step 4: compare with Dy³⁺ M₅

Model the ion as a free multiplet with $J=15/2$; the lines have $J'=13/2$, $15/2$ and $17/2$. Use an assumed $g=$ 1.33 for both multiplets and $B=$ 1 T. Then $x=$ 0.0179 at 50 K and 0.0357 at 25 K.

**Predict:** which columns double from the first temperature to the second, and which quadruple?

| $J$ | $T$ (K) | $\langle M\rangle$, full sum | $\langle M\rangle$, leading term | $\langle Q\rangle$, full sum | $\langle Q\rangle$, leading term |
|---|---|---|---|---|---|
| 1 | 50 | 0.0119 | 0.0119 | 1.06 × 10⁻⁴ | 1.06 × 10⁻⁴ |
| 1 | 25 | 0.0238 | 0.0238 | 4.26 × 10⁻⁴ | 4.26 × 10⁻⁴ |
| 15/2 | 50 | 0.379 | 0.380 | 0.171 | 0.171 |
| 15/2 | 25 | 0.755 | 0.759 | 0.679 | 0.684 |

The largest relative deviation of the full sums from the leading terms is 0.78%. To within this deviation, $\langle M\rangle$ doubles and $\langle Q\rangle$ quadruples for both multiplets. The saturation value of $\langle Q\rangle$ is 1 for $J=1$ and 105 for $J=15/2$. The four-state model thus has the same powers of $B/T$ as the Dy³⁺ model; $J$ sets the prefactors and the saturation values.